# The Cubic-Cell Charge Correction for Ions in Periodic Water: test program

```python
"""Finite-size correction of ionic charging energies in a periodic cubic box.

Result under test: with zero-mean (tin-foil) periodic potentials, the charging
energy of an ion of charge q in a solvent of permittivity eps is
  U(L) = U(inf) - (K q^2/2) (1 - 1/eps) xi / L + O(L^-3),  xi = -2.837297,
and, to a close approximation, for a spherical cavity of radius R in a
dielectric continuum
  U(L) = -(K q^2/2)(1-1/eps) [1/R + xi/L + 4 pi R^2/(3 L^3)
                              - 16 pi^2 R^5/(45 L^6)].
L: box edge, K = e^2/(4 pi eps0), xi: potential at a unit charge in a unit
cubic lattice with neutralizing background, its own 1/r removed.
U excludes the direct interaction of the ion with its own images.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.special import erfc

pi = np.pi


def integer_vectors(m, drop_zero=False):
    axis = np.arange(-m, m + 1)
    v = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    v = v.reshape(-1, 3).astype(float)
    return v[np.any(v != 0, axis=1)] if drop_zero else v


def ewald_parts(eta):
    """Four contributions to xi for unit box edge and splitting eta."""
    v = integer_vectors(6, True)
    d = np.linalg.norm(v, axis=1)
    real = np.sum(erfc(eta * d) / d)
    recip = np.sum(np.exp(-(pi * d / eta) ** 2) / (pi * d**2))
    return np.array([real, recip, -2 * eta / np.sqrt(pi), -pi / eta**2])


def lattice_functions(points, eta=2.0):
    """Zero-mean potential, field and second derivatives, unit box."""
    d = points[:, None, :] + integer_vectors(2)[None]
    r2 = np.sum(d * d, axis=2)
    r = np.sqrt(r2)
    gauss = np.exp(-eta**2 * r2) / np.sqrt(pi)
    b0 = erfc(eta * r) / r
    b1 = (b0 + 2 * eta * gauss) / r2
    b2 = (3 * b1 + 4 * eta**3 * gauss) / r2
    m = integer_vectors(3, True)
    m2 = np.sum(m * m, axis=1)
    weight = np.exp(-pi**2 * m2 / eta**2) / (pi * m2)
    k = 2 * pi * m
    phase = points @ k.T
    cosine, sine = np.cos(phase), np.sin(phase)
    psi = b0.sum(1) + cosine @ weight - pi / eta**2
    field = np.einsum("pn,pni->pi", b1, d) + sine @ (weight[:, None] * k)
    hess = np.matmul((d * b2[:, :, None]).transpose(0, 2, 1), d)
    hess -= b1.sum(1)[:, None, None] * np.eye(3)
    kk = (weight[:, None, None] * k[:, :, None] * k[:, None, :]).reshape(-1, 9)
    hess -= (cosine @ kk).reshape(-1, 3, 3)
    return psi, field, hess


# ---- lattice constant: splitting independence ----
parts = ewald_parts(2.0)
xi = parts.sum()
eta_values = np.array([1.5, 2.0, 2.5, 3.0])
xi_values = np.array([ewald_parts(e).sum() for e in eta_values])
assert np.ptp(xi_values) < 1e-11
assert abs(xi + 2.837297) < 1e-6

# ---- lattice constant without Ewald: sum of neutral cubic cells ----
nodes, weights = np.polynomial.legendre.leggauss(40)
x, w = nodes / 2, weights / 2
cube_integral = 3 * np.sum(
    w[:, None] * w * 0.5 / np.sqrt(x[:, None] ** 2 + x**2 + 0.25))


def direct_cells(m):
    d = np.linalg.norm(integer_vectors(m, True), axis=1)
    return np.sum(1 / d) - (2 * m + 1) ** 2 * cube_integral


h1, h2 = 1 / 41**2, 1 / 81**2   # squared inverse edge of the summed cube
cell_sum = (direct_cells(40) * h1 - direct_cells(20) * h2) / (h1 - h2)
xi_direct = cell_sum - pi / 6   # shift to zero cell-averaged potential
assert abs(xi_direct - xi) < 5e-6

# ---- spherical average of the potential near the charge ----
v = integer_vectors(1, True)
n2 = np.sum(v * v, axis=1)
sphere_weight = np.select([n2 == 1, n2 == 2], [1 / 21, 4 / 105], 9 / 280)
r_test = 0.1
psi_shell = lattice_functions(r_test * v / np.sqrt(n2)[:, None])[0]
shell_average = sphere_weight @ psi_shell
shell_formula = 1 / r_test + xi + 2 * pi * r_test**2 / 3
assert abs(shell_average - shell_formula) < 1e-6

# ---- offset outside a neutral molecule with positive outer charge ----
arm = 0.02
sites = np.vstack([np.zeros(3), arm * v[n2 == 1]])
charges = np.array([-1.0] + [1 / 6] * 6)
offset = charges @ lattice_functions(np.array([0.5, 0.5, 0.5]) - sites)[0]
assert abs(offset / (2 * pi * arm**2 / 3) - 1) < 0.01


# ---- microscopic solvent: polarizable points on a simple cubic lattice ----
def dipole_lattice_energy(n, eps):
    """Charge at a site; that site's own dipole vanishes by symmetry.
    Unit spacing and charge; permittivity from Clausius-Mossotti."""
    alpha = 3 / (4 * pi) * (eps - 1) / (eps + 2)
    axis = np.fft.fftfreq(n)
    p = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    p = p.reshape(-1, 3)
    field = np.zeros((n**3, 3))
    tensor = np.zeros((n**3, 3, 3))
    _, field[1:], tensor[1:] = lattice_functions(p[1:])
    tensor[0] = 4 * pi / 3 * np.eye(3)   # images of the dipole itself
    field = field.reshape(n, n, n, 3) / n**2
    tensor = tensor.reshape(n, n, n, 3, 3) / n**3
    tk = np.fft.fftn(tensor, axes=(0, 1, 2)).real
    assert np.allclose(tk[0, 0, 0], 4 * pi / 3 * np.eye(3), atol=1e-6)
    ek = np.fft.fftn(field, axes=(0, 1, 2))
    pk = np.linalg.solve(np.eye(3) / alpha - tk, ek[..., None])[..., 0]
    return -0.5 * np.sum(ek.conj() * pk).real / n**3


eps_low = 4.0
sizes = np.array([8, 12, 16, 20])
lattice_energy = np.array([dipole_lattice_energy(n, eps_low) for n in sizes])
powers = np.array([0, 1, 3, 5])
fit = np.linalg.solve((1.0 / sizes[:, None]) ** powers, lattice_energy)
slope_formula = -0.5 * (1 - 1 / eps_low) * xi
assert abs(fit[1] / slope_formula - 1) < 2e-3


# ---- continuum solvent: finite-volume solution in the periodic box ----
def solvent_potential(n, radius, eps):
    """Solvent potential at a unit charge; lengths in mesh spacings."""
    axis = np.fft.fftfreq(n) * n
    grid = np.meshgrid(axis, axis, axis, indexing="ij", sparse=True)
    link_eps = []
    for a in range(3):
        r = np.sqrt(sum((g + 0.5 * (a == b)) ** 2
                        for b, g in enumerate(grid)))
        # two-cell ramp, linear in 1/r so that the mean of 1/R is kept
        inside = np.clip(0.5 + (1 / r - 1 / radius) * radius**2 / 2, 0, 1)
        link_eps.append(1 / (1 / eps + (1 - 1 / eps) * inside))
    c = 2 - 2 * np.cos(2 * pi * np.fft.fftfreq(n))
    lap = c[:, None, None] + c[None, :, None] + c[None, None, :n // 2 + 1]
    lap[0, 0, 0] = np.inf   # enforces zero mean

    def vacuum_solve(f):
        return irfftn(rfftn(f) / lap, s=(n, n, n))

    def operator(f):
        out = np.zeros_like(f)
        for a in range(3):
            flux = link_eps[a] * (f - np.roll(f, -1, a))
            out += flux - np.roll(flux, 1, a)
        return out

    source = np.full((n, n, n), -4 * pi / n**3)
    source[0, 0, 0] += 4 * pi
    vacuum = vacuum_solve(source)
    phi = vacuum / eps
    res = source - operator(phi)
    z = vacuum_solve(res)
    step = z.copy()
    rz = np.vdot(res, z)
    target = 1e-7 * np.linalg.norm(source)
    for _ in range(400):
        ap = operator(step)
        a = rz / np.vdot(step, ap)
        phi += a * step
        res -= a * ap
        if np.linalg.norm(res) < target:
            break
        z = vacuum_solve(res)
        rz_new = np.vdot(res, z)
        step = z + (rz_new / rz) * step
        rz = rz_new
    else:
        raise AssertionError("dielectric solver did not converge")
    return phi[0, 0, 0] - vacuum[0, 0, 0]


def cavity_bracket(box, radius):
    return (1 / radius + xi / box + 4 * pi * radius**2 / (3 * box**3)
            - 16 * pi**2 * radius**5 / (45 * box**6))


# same mesh and cavity in two boxes: the mesh error of the ion cancels
small, large, rad = 40, 80, 15.0
scale = -1 / (1 - 1 / eps_low)
b_small = scale * solvent_potential(small, rad, eps_low)
b_large = scale * solvent_potential(large, rad, eps_low)
diff_numeric = small * (b_small - b_large)
diff_formula = small * (cavity_bracket(small, rad) - cavity_bracket(large, rad))
assert abs(diff_numeric - diff_formula) < 0.012   # mesh error of the cavity
assert abs(b_large / cavity_bracket(large, rad) - 1) < 0.02

# ---- worked example: sodium-like ion in continuum water ----
K = const.e / (4 * pi * const.epsilon_0) * 1e9   # eV nm
R_ion, eps_w, temperature = 0.17, 78.0, 298.0
screen = 1 - 1 / eps_w
cells_per_radius = 4
spacing = R_ion / cells_per_radius
meshes = np.array([32, 48, 64])
L = meshes * spacing
raw = np.array([0.5 * K / spacing
                * solvent_potential(n, cells_per_radius, eps_w)
                for n in meshes])
shift1 = 0.5 * K * screen * xi / L
shift3 = 0.5 * K * screen * 4 * pi * R_ion**2 / (3 * L**3)
corrected1 = raw + shift1
corrected3 = corrected1 + shift3
born = -0.5 * K * screen / R_ion
fine = K / spacing * solvent_potential(64, 2 * cells_per_radius, eps_w)
fine_corrected = fine + shift1[0] + shift3[0]
assert np.ptp(corrected1) < 0.1 * np.ptp(raw)
assert np.ptp(corrected3) < 0.01 and np.ptp(corrected3) < np.ptp(corrected1)
assert abs(fine - raw[0]) < 0.2
assert abs(fine_corrected / born - 1) < 0.04

# ---- neglected effects, for the same ion and boxes ----
q_H, bond, density = 0.41, 0.1, 33.4   # SPC charge, nm, molecules per nm^3
half_angle = np.arccos(-1 / 3) / 2
dipole = 2 * q_H * bond * np.cos(half_angle)   # e nm
water_offset = K * 2 * pi / 3 * density * 2 * q_H * bond**2   # V
offset_box = water_offset * 4 * pi * R_ion**3 / 3 / L[0] ** 3
kT = const.k * temperature / const.e
field_ion = K / (eps_w * R_ion**2)       # V/nm
field_edge = K / (eps_w * (L[0] / 2) ** 2)
eps_warm = 70.0
warm_change = 0.5 * K * xi / L[0] * (1 / eps_w - 1 / eps_warm)
omitted = 0.5 * K * xi / (eps_w * L[0])

print("Ewald, eta L = 2 (dimensionless):")
for name, value in zip(["real-space sum", "reciprocal sum", "Gaussian self",
                        "background"], parts):
    print(f"  {name}: {value:.9f}")
print(f"xi: {xi:.9f}")
print(f"spread for eta L = 1.5 to 3: {np.ptp(xi_values):.1e}")
print(f"neutral-cell sum before shift: {cell_sum:.7f}")
print(f"xi from neutral cells: {xi_direct:.7f}")
print(f"shell average of psi at r/L=0.1: {shell_average:.7f}")
print(f"  formula: {shell_formula:.7f}")
print(f"Dipole lattice, eps = {eps_low:.0f} (units e^2/a):")
for n, u in zip(sizes, lattice_energy):
    print(f"  L/a = {n}: U = {u:.6f}")
print(f"  fitted 1/L coefficient: {fit[1]:.5f}")
print(f"  predicted coefficient: {slope_formula:.5f}")
print("Cavity, R/L = 0.375 minus 0.1875 (units 1/L_small):")
print(f"  numerical {diff_numeric:.4f}, formula {diff_formula:.4f}")
print(f"K = {K:.6f} eV nm")
print(f"Ion radius {R_ion} nm, eps {eps_w:.0f}, T {temperature:.0f} K")
print(f"mesh spacing {spacing:.4f} nm")
print("L(nm)  raw(eV)  1/L shift(eV)  after 1/L  L^-3 shift  after L^-3")
for row in zip(L, raw, shift1, corrected1, shift3, corrected3):
    print("{:.2f}  {:.4f}  {:.4f}  {:.4f}  {:.4f}  {:.4f}".format(*row))
print(f"spread raw: {np.ptp(raw):.4f} eV")
print(f"spread after 1/L: {np.ptp(corrected1):.4f} eV")
print(f"spread after L^-3: {np.ptp(corrected3):.4f} eV")
print(f"Born energy, infinite box: {born:.4f} eV")
print(f"half mesh, L = {L[0]:.2f} nm, raw: {fine:.4f} eV")
print(f"  shift on halving the mesh: {fine - raw[0]:.4f} eV")
print(f"  half mesh, after L^-3: {fine_corrected:.4f} eV")
print(f"Neglected or at stake, L = {L[0]:.2f} nm:")
print(f"  omitting 1/eps in the correction: {omitted:.4f} eV")
print(f"  SPC offset if randomly oriented, constant part: {water_offset:.3f} V")
print(f"  SPC offset if R excludes oxygens, box part: {offset_box:.4f} V")
print(f"  SPC dipole: {dipole:.4f} e nm; kT: {kT:.4f} eV")
print(f"  field at cavity, linear eps: {10 * field_ion:.2f} MV/cm")
print(f"  dipole energy/kT at cavity, linear eps: {dipole * field_ion / kT:.2f}")
print(f"  field at L/2, lone ion: {10 * field_edge:.3f} MV/cm")
print(f"  dipole energy/kT at L/2, lone ion: {dipole * field_edge / kT:.3f}")
print(f"  eps {eps_warm:.0f} (near 323 K), change of 1/L shift:"
      f" {warm_change:.5f} eV")
print("all good")
```

Running it gives:

```
Ewald, eta L = 2 (dimensionless):
  real-space sum: 0.028608387
  reciprocal sum: 0.176250631
  Gaussian self: -2.256758334
  background: -0.785398163
xi: -2.837297479
spread for eta L = 1.5 to 3: 8.9e-16
neutral-cell sum before shift: -2.3136987
xi from neutral cells: -2.8372975
shell average of psi at r/L=0.1: 7.1836465
  formula: 7.1836465
Dipole lattice, eps = 4 (units e^2/a):
  L/a = 8: U = -0.418102
  L/a = 12: U = -0.462643
  L/a = 16: U = -0.484820
  L/a = 20: U = -0.498119
  fitted 1/L coefficient: 1.06434
  predicted coefficient: 1.06399
Cavity, R/L = 0.375 minus 0.1875 (units 1/L_small):
  numerical -0.9272, formula -0.9288
K = 1.439965 eV nm
Ion radius 0.17 nm, eps 78, T 298 K
mesh spacing 0.0425 nm
L(nm)  raw(eV)  1/L shift(eV)  after 1/L  L^-3 shift  after L^-3
1.36  -2.7445  -1.4828  -4.2273  0.0342  -4.1931
2.04  -3.2128  -0.9885  -4.2013  0.0101  -4.1912
2.72  -3.4536  -0.7414  -4.1950  0.0043  -4.1907
spread raw: 0.7091 eV
spread after 1/L: 0.0323 eV
spread after L^-3: 0.0024 eV
Born energy, infinite box: -4.1809 eV
half mesh, L = 1.36 nm, raw: -2.7350 eV
  shift on halving the mesh: 0.0095 eV
  half mesh, after L^-3: -4.1836 eV
Neglected or at stake, L = 1.36 nm:
  omitting 1/eps in the correction: -0.0193 eV
  SPC offset if randomly oriented, constant part: 0.826 V
  SPC offset if R excludes oxygens, box part: 0.0068 V
  SPC dipole: 0.0473 e nm; kT: 0.0257 eV
  field at cavity, linear eps: 6.39 MV/cm
  dipole energy/kT at cavity, linear eps: 1.18
  field at L/2, lone ion: 0.399 MV/cm
  dipole energy/kT at L/2, lone ion: 0.074
  eps 70 (near 323 K), change of 1/L shift: 0.00220 eV
all good
```
